# Folding the momentum density of a bcc wiring metal

## Statement and conventions

I want to know what Compton scattering can tell me about the Fermi surface of a wiring metal. The crystal is a model: independent electrons on a bcc lattice with cubic edge $a$. A momentum density mixes two kinds of information, the shape of the orbitals and the occupation of the bands. The Lock-Crisp-West folding removes the first and keeps the second.

My conventions are as follows.

- The crystal has $N$ primitive cells of volume $\Omega$, total volume $V=N\Omega$, and periodic boundary conditions. For bcc, $\Omega=a^3/2$.
- $\mathbf R$ is a lattice vector and $\mathbf G$ a reciprocal lattice vector, so $e^{i\mathbf G\cdot\mathbf R}=1$.
- Momentum is $\mathbf p=\hbar\mathbf q$, and I use $\mathbf q$ throughout. The normalised plane wave is $|\mathbf q\rangle=e^{i\mathbf q\cdot\mathbf r}/\sqrt V$.
- The label $\mathbf k$ runs over the $N$ allowed wave vectors in one primitive cell of reciprocal space. Each allowed $\mathbf q$ is then $\mathbf k+\mathbf G$ for one $\mathbf k$ and one $\mathbf G$.
- The one-electron Hamiltonian commutes with every lattice translation. Its eigenstates can be chosen as Bloch states $\psi_{n\mathbf k}$, orthonormal over $V$, with $\psi_{n\mathbf k}(\mathbf r+\mathbf R)=e^{i\mathbf k\cdot\mathbf R}\psi_{n\mathbf k}(\mathbf r)$.
- $f_{n\mathbf k}$, between 0 and 1, is the occupation of a Bloch state for one spin direction. The two spin directions are equally occupied, so spin-summed quantities carry a factor 2.

The momentum density for one spin direction is the mean occupation of a plane wave,

$$n(\mathbf q)=\sum_{n\mathbf k}f_{n\mathbf k}\,|\langle\mathbf q|\psi_{n\mathbf k}\rangle|^2 .$$

The result I derive twice is

$$\sum_{\mathbf G}n(\mathbf k+\mathbf G)=\sum_n f_{n\mathbf k}\equiv\nu(\mathbf k).$$

The right side contains no orbital. It counts the occupied bands at $\mathbf k$, per spin direction.

## Route 1: momentum weights of one Bloch state

I start with a single Bloch state and ask which plane waves it contains. I split the overlap integral into cells. Writing $\mathbf r=\mathbf R+\mathbf r'$, with $\mathbf r'$ in one cell, and using Bloch's theorem gives

$$\langle\mathbf q|\psi_{n\mathbf k}\rangle=\frac1{\sqrt V}\sum_{\mathbf R}e^{i(\mathbf k-\mathbf q)\cdot\mathbf R}\int_{\Omega}e^{-i\mathbf q\cdot\mathbf r'}\psi_{n\mathbf k}(\mathbf r')\,d^3r' .$$

The sum over the $N$ lattice vectors is a product of three finite geometric series. It equals $N$ if $\mathbf q-\mathbf k$ is a reciprocal lattice vector. Otherwise at least one of the series runs over a complete set of roots of unity and vanishes. The state therefore has momentum weight only at $\hbar(\mathbf k+\mathbf G)$. I call the surviving amplitudes

$$c_{n\mathbf k}(\mathbf G)=\langle\mathbf k+\mathbf G|\psi_{n\mathbf k}\rangle .$$

The plane waves form a complete orthonormal set on $V$. Parseval's theorem turns the normalisation of the Bloch state into

$$\sum_{\mathbf G}|c_{n\mathbf k}(\mathbf G)|^2=\langle\psi_{n\mathbf k}|\psi_{n\mathbf k}\rangle=1 .$$

Now I fill the bands. At the momentum $\hbar(\mathbf k+\mathbf G)$, Bloch states with a different reduced wave vector contribute nothing, because of the selection rule just found. What remains is a sum over bands at the same $\mathbf k$:

$$n(\mathbf k+\mathbf G)=\sum_n f_{n\mathbf k}|c_{n\mathbf k}(\mathbf G)|^2 .$$

I sum this over $\mathbf G$. All terms are non-negative, so I may exchange the two sums:

$$\sum_{\mathbf G}n(\mathbf k+\mathbf G)=\sum_n f_{n\mathbf k}\sum_{\mathbf G}|c_{n\mathbf k}(\mathbf G)|^2=\sum_n f_{n\mathbf k}.$$

This is the result.

### What happens at the Fermi surface

At zero temperature $f_{n\mathbf k}=1$ for $E_n(\mathbf k)<E_F$ and $f_{n\mathbf k}=0$ for $E_n(\mathbf k)>E_F$. A completely filled band contributes 1 to $\nu$ at every $\mathbf k$. An empty band contributes 0. For band energies continuous in $\mathbf k$, the number of bands below $E_F$ can change only where some $E_n(\mathbf k)=E_F$, which is the definition of the Fermi surface. So $\nu(\mathbf k)$ is piecewise constant and its steps lie on the Fermi surface.

The converse needs a condition. If one nondegenerate band passes through $E_F$ at $\mathbf k_0$, then $\nu$ changes by 1. If one band leaves the occupied set and another enters it at the same $\mathbf k_0$, the two changes cancel and the fold shows no step there.

The route also tells me how a step is distributed before folding. Let band $n$ alone cross $E_F$ at $\mathbf k_0$, and let the Bloch states vary continuously there, as a group for the bands below. The contribution of the lower bands is then continuous, and the unfolded density jumps by

$$\Delta n(\mathbf k_0+\mathbf G)=|c_{n\mathbf k_0}(\mathbf G)|^2 .$$

Each image of the Fermi surface carries a fraction of the step, and the fractions add up to 1. Folding collects them.

At nonzero temperature the identity is unchanged, but $f_{n\mathbf k}$ is the Fermi function of $E_n(\mathbf k)$. With continuous band energies it is continuous in $\mathbf k$, and the step becomes a continuous variation.

## Route 2: autocorrelation at lattice vectors

For the second derivation I put the plane-wave amplitudes aside and work in real space. I define a function of a displacement $\mathbf s$,

$$B(\mathbf s)=\frac1N\sum_{\mathbf q}n(\mathbf q)\,e^{i\mathbf q\cdot\mathbf s}.$$

The sum converges absolutely, since $\sum_{\mathbf q}n(\mathbf q)$ is the finite number of electrons of one spin direction.

Let $T_{\mathbf s}$ be the translation $(T_{\mathbf s}\psi)(\mathbf r)=\psi(\mathbf r+\mathbf s)$. A plane wave is an eigenfunction of $T_{\mathbf s}$ with eigenvalue $e^{i\mathbf q\cdot\mathbf s}$. For any normalised $\psi$ this means

$$\sum_{\mathbf q}|\langle\mathbf q|\psi\rangle|^2e^{i\mathbf q\cdot\mathbf s}=\langle\psi|T_{\mathbf s}|\psi\rangle=\int_V\psi^*(\mathbf r)\,\psi(\mathbf r+\mathbf s)\,d^3r .$$

Weighting with the occupations, I find that $B$ is the summed autocorrelation of the occupied orbitals:

$$B(\mathbf s)=\frac1N\sum_{n\mathbf k}f_{n\mathbf k}\int_V\psi^*_{n\mathbf k}(\mathbf r)\,\psi_{n\mathbf k}(\mathbf r+\mathbf s)\,d^3r .$$

For a general $\mathbf s$ this integral depends on the shape of the orbitals. At a lattice vector Bloch's theorem takes the phase out of the integral, and what is left is the normalisation:

$$B(\mathbf R)=\frac1N\sum_{n\mathbf k}f_{n\mathbf k}\,e^{i\mathbf k\cdot\mathbf R}=\frac1N\sum_{\mathbf k}\nu(\mathbf k)\,e^{i\mathbf k\cdot\mathbf R}.$$

So the samples of $B$ on the lattice are the Fourier coefficients of the band count. To recover the count I multiply by $e^{-i\mathbf k'\cdot\mathbf R}$ and sum over the $N$ lattice vectors of the crystal. From the definition of $B$,

$$\sum_{\mathbf R}B(\mathbf R)e^{-i\mathbf k'\cdot\mathbf R}=\frac1N\sum_{\mathbf q}n(\mathbf q)\sum_{\mathbf R}e^{i(\mathbf q-\mathbf k')\cdot\mathbf R}=\sum_{\mathbf G}n(\mathbf k'+\mathbf G),$$

because the lattice sum is $N$ when $\mathbf q-\mathbf k'$ is a reciprocal lattice vector and zero otherwise. From the Bloch form of $B(\mathbf R)$ the same operation picks out the one label $\mathbf k=\mathbf k'$ and gives

$$\sum_{\mathbf R}B(\mathbf R)e^{-i\mathbf k'\cdot\mathbf R}=\nu(\mathbf k').$$

The two right sides are equal, which is the folding result again.

This route has its own reading of a filled band. If $\nu$ is constant, then $B(\mathbf R)=0$ at every lattice vector other than zero (and its periodic repeats in the finite crystal). Filled bands therefore drop out of $B(\mathbf R)$ for $\mathbf R\ne0$, whatever their orbitals are. A nonzero value there comes from partly filled bands.

## A half-filled model band

I now want to see the orbital shape cancel in numbers. My model has one band and one electron per site, counting both spins. The cubic edge is an assumed 3.2 Å. I build the band from one normalised Gaussian orbital per site,

$$\phi(\mathbf r)=(\pi\sigma^2)^{-3/4}e^{-r^2/2\sigma^2},$$

with an assumed width ratio $s=\sigma/a=$ 0.25. Its Fourier transform satisfies $|\tilde\phi(\mathbf q)|^2=8\pi^{3/2}\sigma^3e^{-\sigma^2q^2}$, and the overlap of two orbitals a distance $R$ apart is $e^{-R^2/4\sigma^2}$. The normalised Bloch state is

$$\psi_{\mathbf k}(\mathbf r)=\frac{1}{\sqrt{N S(\mathbf k)}}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\phi(\mathbf r-\mathbf R),\qquad S(\mathbf k)=\sum_{\mathbf R}e^{-R^2/4\sigma^2}e^{i\mathbf k\cdot\mathbf R}.$$

In $S(\mathbf k)$ I take the crystal large enough to extend the sum over the infinite lattice. Projecting on a plane wave gives the weight

$$|c_{\mathbf k}(\mathbf G)|^2=\frac{|\tilde\phi(\mathbf k+\mathbf G)|^2}{\Omega\,S(\mathbf k)} .$$

The denominator is periodic in reciprocal space and the numerator is not.

For the occupation I assume a spherical Fermi surface at zero temperature, repeated around every $\mathbf G$. One electron per site fills half of the zone for each spin direction. The volume per reciprocal cell is $(2\pi)^3/\Omega=16\pi^3/a^3$, so

$$\frac{4\pi}{3}k_F^3=\frac{8\pi^3}{a^3},\qquad k_F=\frac{(6\pi^2)^{1/3}}{a}.$$

This is 1.22 Å⁻¹. The bcc reciprocal lattice is $\mathbf G=(2\pi/a)(h,k,l)$ with $h+k+l$ even. The nearest zone faces belong to the vectors of type $(1,1,0)$ and lie at $\sqrt2\,\pi/a$, which is 1.39 Å⁻¹. The sphere fits inside the zone, and its repeated images do not overlap.

### The sums along [100]

Along [100] the lattice sums reduce to sums in one dimension. I set $x=ka$ and define

$$E(x)=\sum_j e^{-s^2(x+2\pi j)^2},\qquad O(x)=\sum_j(-1)^je^{-s^2(x+2\pi j)^2}.$$

The factor $[1+(-1)^{h+k+l}]/2$ selects the allowed reciprocal vectors. The folded weight is therefore

$$\sum_{\mathbf G}|c_{\mathbf k}(\mathbf G)|^2=\frac{8\pi^{3/2}s^3}{S}\left[E(x)E(0)^2+O(x)O(0)^2\right].$$

The direct lattice consists of cube corners and cube centres. I sum them separately:

$$S=A(x)A(0)^2+C(x)C(0)^2,$$

where $A(x)=\sum_j e^{-j^2/4s^2}\cos jx$, and $C(x)$ is the same sum with $j$ replaced by $j+\tfrac12$.

The table gives the weight at $\mathbf k$ itself, the weight of all other images, and their sum. The last row is the limit taken from inside the Fermi sphere.

| $k/k_F$ | at $\mathbf k$ | all $\mathbf G\ne0$ | folded |
|---|---|---|---|
| 0 | 0.920 | 0.0797 | 1.00000 |
| 1/2 | 0.855 | 0.145 | 1.00000 |
| 1 | 0.599 | 0.401 | 1.00000 |

Inside the sphere the unfolded density falls as $k$ grows, although the occupation is constant. The lost weight sits in the other images. On crossing the sphere along [100], the density at $\mathbf k$ jumps by 0.599 and the other images together jump by 0.401. The folded density jumps by 1.

## From the density to a Compton profile

Compton scattering does not give me $n(\mathbf q)$ point by point. In the impulse approximation, which I take as a premise here, the profile along a unit vector $\mathbf e$ is the momentum density integrated over planes perpendicular to $\mathbf e$. Per site and summed over spin,

$$J(q)=\frac{2\Omega}{(2\pi)^3}\int n(q\mathbf e+\mathbf q_\perp)\,d^2q_\perp ,$$

whose integral over $q$ is the number of electrons per site. I take the limit of a large crystal, in which sums over wave vectors become integrals.

Let $\mathbf e$ point along a primitive lattice vector $\mathbf R_0$ of length $d$. Since $\mathbf G\cdot\mathbf R_0$ is a multiple of $2\pi$, the reciprocal lattice lies in planes perpendicular to $\mathbf e$ with spacing $g=2\pi/d$. I sum $J(q+mg)$ over all integers $m$. In each plane I shift $\mathbf q_\perp$ so that the argument becomes $q\mathbf e+\mathbf q_\perp$ plus a reciprocal vector of that plane. I then cut the plane into cells of the planar reciprocal lattice. Together, the sum over planes and the sum over cells run over every $\mathbf G$ once. Folding the profile therefore folds the density:

$$\sum_mJ(q+mg)=\frac{2\Omega}{(2\pi)^3}\int_{\text{planar cell}}\nu(q\mathbf e+\mathbf q_\perp)\,d^2q_\perp .$$

The planar cell has area $(2\pi)^3/(\Omega g)$. A filled band thus contributes the constant $2/g$.

For the half-filled model I choose [111], where $\mathbf R_0=(a/2)(1,1,1)$, $d=\sqrt3\,a/2$ and $g=4\pi/(\sqrt3\,a)$. The planar integral adds the cross-sections of the Fermi spheres:

$$\sum_mJ(q+mg)=\frac{a^3}{8\pi^2}\sum_m\max\left[0,\;k_F^2-(q-mg)^2\right].$$

At $q=0$ this equals 0.616 Å, compared with 0.882 Å for a filled band. The step of $\nu$ has become a break in slope, because the cross-section of a sphere goes to zero continuously at its edge. In this direction $k_F>g/2$, so the projections of neighbouring spheres overlap. Moving out from $q=0$, the first break is where the neighbouring sphere enters, at $q=g-k_F$, which is 1.05 Å⁻¹. There the slope rises by $a^3k_F/4\pi^2$. The second break is at $q=k_F$, where the central sphere ends, and the slope rises by the same amount.

The autocorrelation gives the same information as one number per lattice vector. The spin-summed value is $B_{\rm tot}=2B$, and at a lattice vector of length $R$ the integral over the occupied sphere is

$$B_{\rm tot}(R)=\frac{a^3}{8\pi^3}\int_{k<k_F}e^{i\mathbf k\cdot\mathbf R}\,d^3k=\frac{3(\sin u-u\cos u)}{u^3},\qquad u=k_FR .$$

At the nearest neighbour, $R=\sqrt3\,a/2$, I obtain 0.238. A filled band would give zero. The Gaussian width does not enter this number, in agreement with Route 2. The number is also the first Fourier coefficient of the folded [111] profile,

$$B_{\rm tot}(\mathbf R_0)=\int_{-g/2}^{g/2}\cos(qd)\sum_mJ(q+mg)\,dq ,$$

because $\cos(qd)$ has period $g$ and $J$ is even in this model.

## What each route assumes

**Common to both.** I used a Hamiltonian that commutes with the lattice translations, periodic boundary conditions, orthonormal Bloch states, and occupations assigned to those states. I did not use a local potential, weak scattering or a tight-binding limit. The density $n(\mathbf q)$ must be that of the electrons themselves. If a probe multiplies each orbital by a lattice-periodic function before the Fourier transform, the product still obeys Bloch's theorem with the same $\mathbf k$, and its squared norm replaces 1 in both routes.

**Route 1** assumes that plane waves are complete on the crystal volume, so that Parseval's theorem gives unit total weight to each Bloch state. The exchange of sums rests on non-negative terms. The route resolves the fold into the contributions $|c_{n\mathbf k}(\mathbf G)|^2$. For the size of an individual jump it needs, in addition, Bloch states that vary continuously at the crossing.

**Route 2** also uses plane-wave completeness, in order to express a translation through its eigenvalues. It does not need to know which momenta a single Bloch state contains. Its central step is the eigenvalue $e^{i\mathbf k\cdot\mathbf R}$, and the inversion sums over all $N$ lattice vectors.

**Steps and flatness** need more than the identity. They rest on zero temperature, independent electrons and continuous band energies. To see what survives without independent electrons, I replace the occupations by a one-particle density matrix $\rho$ that commutes with the lattice translations, with $n(\mathbf q)=\langle\mathbf q|\rho|\mathbf q\rangle$. At fixed $\mathbf k$, the plane waves $|\mathbf k+\mathbf G\rangle$ and the Bloch states $\psi_{n\mathbf k}$ are two orthonormal bases of the same space. The trace of $\rho$ in that space is the same in both:

$$\sum_{\mathbf G}n(\mathbf k+\mathbf G)=\sum_n\langle\psi_{n\mathbf k}|\rho|\psi_{n\mathbf k}\rangle .$$

The fold still counts the electrons at each reduced wave vector. The diagonal elements on the right need not be 0 or 1, so this more general identity does not by itself imply a constant plateau or a step of 1.